# Solution key: mixing bounds for a half-order reaction in an emulsion

**Problem.** A steady stirred vessel receives an emulsion whose droplets all carry reactant at $C_0$ = 100 mol m⁻³. Inside the droplets the reactant is consumed at the rate $r(C)=k\sqrt{C}$. The model is isothermal, each droplet has constant volume and uniform composition, and nothing crosses its surface. The initial rate $r_0=k\sqrt{C_0}$ is assumed to be 2 mol m⁻³ s⁻¹. A volume fraction $w$ = 0.5 of the droplets stays for $t_1$ = 20 s, the rest for $t_2$ = 80 s. Find the mean outlet concentration

1. without coalescence (complete segregation),
2. at maximum mixedness with the same residence times,

and compare the result with the general Zwietering bounds.

**Conventions.** $r$ is the positive rate of consumption, $c=C/C_0$, and conversion is $X=1-c$. $E(t)$ is the residence-time density, $F(t)$ its cumulative distribution, and $\lambda$ the time a fluid element still has to spend in the vessel.

## (a) One droplet

Separating $dC/dt=-k\sqrt C$ gives

$$c(t)=\left(1-\frac{t}{t_*}\right)^2,\qquad t_*=\frac{2C_0}{r_0},\qquad t\le t_* .$$

Here $t_*$ = 100 s. With $x_i=t_i/t_*$ one has $x_1$ = 0.200 and $x_2$ = 0.800. Both are below 1, so no droplet is exhausted.

## (b) Complete segregation

Droplets that never coalesce react as separate batches, and the outlet is their average:

$$c_S=w(1-x_1)^2+(1-w)(1-x_2)^2=(1-\bar x)^2+v,$$

with $\bar x=wx_1+(1-w)x_2$ and $v=w(1-w)(x_2-x_1)^2$.

**Answer:** $c_S$ = 0.3400, $X_S$ = 0.6600.

## (c) Maximum mixedness

Fluid elements now mix as soon as they have the same $\lambda$. The balance is

$$\frac{dC}{d\lambda}=r(C)+(C-C_0)\frac{E(\lambda)}{1-F(\lambda)} .$$

Multiplication by $1-F$ gives a form that can be integrated across the two spikes of $E$:

$$\frac{d}{d\lambda}\big[(1-F)C\big]=(1-F)\,r(C)-E\,C_0 .$$

- Across $\lambda=t_2$: the long-stay fluid starts at $C_0$.
- From $t_2$ down to $t_1$: it reacts alone for $t_2-t_1$.
- Across $\lambda=t_1$: it merges with the fresh short-stay fluid, giving
$$m=w+(1-w)(1-x_2+x_1)^2=(1-\bar x+x_1)^2+v .$$
- From $t_1$ down to 0: the mixture reacts for $t_1$.

Since batch reaction lowers $\sqrt c$ by $t/t_*$,

$$c_M=\left(\sqrt m-x_1\right)^2 .$$

**Answer:** $m$ = 0.5800, $c_M$ = 0.3154, $X_M$ = 0.6846.

## (d) The gap and the states between

Subtracting the two results gives

$$c_S-c_M=2x_1\left(\sqrt m-(1-\bar x+x_1)\right)=\frac{2x_1v}{\sqrt m+1-\bar x+x_1}>0 .$$

The gap is 0.0246. Segregation gives the lower conversion. The gap vanishes if the two residence times are equal ($v=0$) or if no time remains after merging ($x_1=0$).

Now let the two classes merge later, when a time $y\,t_*$ remains, with $0\le y\le x_1$. The same steps give

$$\sqrt{c(y)}=\sqrt{(1-\bar x+y)^2+v}-y,$$

$$\frac{d\sqrt{c}}{dy}=\frac{1-\bar x+y}{\sqrt{(1-\bar x+y)^2+v}}-1<0 .$$

Thus $c$ falls steadily from $c_S$ at $y=0$ to $c_M$ at $y=x_1$. Within this family the two results are the bounds.

## (e) Why curvature decides

Let $\varphi_s(C)$ be the concentration after batch time $s$, starting from $C$. Take $r$ positive and differentiable over the concentrations traversed. Differentiating $\int_{\varphi_s}^{C}dC'/r(C')=s$ with respect to $C$ gives

$$\varphi_s'=\frac{r(\varphi_s)}{r(C)}>0,\qquad
\varphi_s''=\frac{\varphi_s'}{r(C)}\left[r'(\varphi_s)-r'(C)\right].$$

Because $\varphi_s<C$ for $s>0$, a concave $r$ makes $\varphi_s$ convex. Jensen's inequality then says that mixing before reaction leaves no more reactant than reaction before mixing:

$$\varphi_{t_1}\big(wC_0+(1-w)C'\big)\le w\,\varphi_{t_1}(C_0)+(1-w)\,\varphi_{t_1}(C'),$$

where $C'=\varphi_{t_2-t_1}(C_0)$. The left side is maximum mixedness, the right side segregation. A convex $r$ reverses the inequality, and a linear $r$ gives equality.

The argument extends to any finite number of classes by induction. Remove the class with the shortest stay $t_1$ and shorten the other stays by $t_1$. If the remaining classes obey $C_M'\le C_S'$, then $\varphi_{t_1}(C_M')\le\varphi_{t_1}(C_S')$, because $\varphi_{t_1}$ increases. Jensen's inequality bounds $\varphi_{t_1}(C_S')$ by the segregated average of these classes. A further use of it, for merging with the removed class, gives $C_M\le C_S$.

## (f) Comparison with the general statement

**Zwietering bounds.** Consider a steady, isothermal, constant-density vessel with one feed composition, a given $E(t)$, and one reaction whose rate increases with $C$. For concave $r$, segregation gives the lowest conversion and maximum mixedness the highest. For convex $r$ the roles are exchanged. For first order the two coincide.

For a continuous example take $E=e^{-t/\tau}/\tau$ with the same mean time, $\tau=wt_1+(1-w)t_2$ = 50.0 s, and put $\mathrm{Da}=r_0\tau/C_0$ = 1.00. Then $E/(1-F)=1/\tau$, and the right side of the mixedness equation increases with $C$. Any solution that is not constant therefore leaves the interval $[0,C_0]$ as $\lambda$ grows. The constant solution remains, with $r(C)=(C_0-C)/\tau$.

*Half order.* Droplets older than $t_*$ are empty, so with $\theta=t/\tau$

$$c_S=\int_0^{2/\mathrm{Da}}\left(1-\tfrac12\mathrm{Da}\,\theta\right)^2e^{-\theta}d\theta=1-\mathrm{Da}+\tfrac12\mathrm{Da}^2\left(1-e^{-2/\mathrm{Da}}\right),$$

$$c_M=\tfrac14\left(\sqrt{\mathrm{Da}^2+4}-\mathrm{Da}\right)^2 .$$

*First order.* Both states give $c=1/(1+\mathrm{Da})$.

*Second order.* With $E_1(z)=\int_z^\infty e^{-s}ds/s$,

$$c_S=\frac{e^{1/\mathrm{Da}}}{\mathrm{Da}}E_1\!\left(\frac1{\mathrm{Da}}\right),\qquad c_M=\frac{\sqrt{1+4\,\mathrm{Da}}-1}{2\,\mathrm{Da}} .$$

For the two-class model at orders 1 and 2, the steps of (b) and (c) are repeated with the batch laws $c\to c\,e^{-a}$ and $c\to c/(1+ac)$, where $a=r_0t/C_0$. All orders share the same $r_0$ and $C_0$. The table lists the unreacted fraction $c$.

| Order | Two classes, segregated | Two classes, mixed | Exponential $E$, segregated | Exponential $E$, mixed |
|---|---|---|---|---|
| 1/2 | 0.3400 | 0.3154 | 0.4323 | 0.3820 |
| 1 | 0.4361 | 0.4361 | 0.5000 | 0.5000 |
| 2 | 0.5495 | 0.5634 | 0.5963 | 0.6180 |

**Conclusion.** Two residence times suffice to show the bounds. For the half-order reaction, the non-coalescing emulsion has the lower conversion, 0.6600 against 0.6846 at maximum mixedness. First order removes the difference and second order reverses it, in the two-class model and for the exponential distribution alike.